# Oxide growth beneath a nitrogen-rich layer

## Statement

An oxynitride film on silicon consists of a top oxide of thickness $u$ and, beneath it, a nitrogen-rich layer of thickness $d$. Reoxidation in O₂ grows new oxide of thickness $x$ between that layer and the silicon, with $x=0$ at $t=0$. Then

$$x^2+\Lambda x=Bt,\qquad \Lambda=A+2u+\lambda,\qquad \lambda=\frac{2dP_{ox}}{P_c}.$$

The nitrogen-rich layer keeps $B$ and shifts $A$ to $A+\lambda$. With $L=A+2u$, it multiplies the initial rate by

$$f=\frac{1}{1+\lambda/L},$$

which is $1/[1+2dP_{ox}/(AP_c)]$ for $u=0$. Growth is insensitive to $d$, in relative terms, when $\lambda\ll L+2x_0$, where $x_0$ is the thickness grown in the same time with $d=0$. The condition $P_c\gg P_{ox}$ does not suffice by itself: at any permeability ratio, $d=(P_c/P_{ox})L/2$ halves the initial rate.

## Premises and conventions

- Transport is planar and quasi-steady, by O₂ molecules. The outer surface is in equilibrium with gas at pressure $p$.
- Henry's law holds in each layer: concentration is $S$ times an equivalent pressure, which is continuous across interfaces. Permeability is $P=DS$, with $P_{ox}=D_{ox}S_{ox}$ in both oxides and $P_c=D_cS_c$ in the nitrogen-rich layer.
- The reaction flux at the silicon is $k$ times the local concentration in the oxide.
- The nitrogen-rich layer is inert and keeps its thickness. All coefficients are constant.
- $N$ is the number of O₂ molecules consumed per volume of oxide formed. Hence $A=2D_{ox}/k$ and $B=2P_{ox}p/N$.

## Proof

The same flux $J$ crosses every layer, so the pressure drops add to $p$:

$$J=\frac{p}{(u+x)/P_{ox}+d/P_c+1/(kS_{ox})}.$$

Inserting this into $dx/dt=J/N$ gives $dx/dt=B/(2x+\Lambda)$, whose integral is the stated law. At $x=0$ the rate is $B/\Lambda$; dividing by $B/L$ gives $f$.

For the condition on $d$, equate $x^2+(L+\lambda)x$ and $x_0^2+Lx_0$:

$$\frac{x_0-x}{x_0}=\frac{\lambda}{x_0}\,\frac{x}{x_0+x+L}<\frac{\lambda}{2x_0+L}.$$

The inequality follows because $x/(x_0+x+L)$ increases with $x$ and $x<x_0$.

## Dimensional analysis

The quantities $x$, $t$, $B$ and $\Lambda$ contain two dimensions, length and time, and so form two groups, $\eta=x/\Lambda$ and $\theta=Bt/\Lambda^2$. All cases lie on one curve:

$$\eta=\frac{\sqrt{1+4\theta}-1}{2}.$$

Pressure enters through $B\propto p$, hence as the product $pt$.

## Limits and crossovers

A crossover is the point where the two leading terms are equal. Let $\delta$ be any one of $\lambda$, $A$ or $2u$, varied at fixed $Bt$; let $\Lambda_0=\Lambda-\delta$, and let $x_\delta$ be the thickness at $\delta=0$. Also let $q=pt/N$ and $R=d/P_c+1/(kS_{ox})$.

| Varied | Small | Large | Crossover |
|---|---|---|---|
| $t$ or $p$ | $\frac{Bt}{\Lambda}-\frac{(Bt)^2}{\Lambda^3}$ | $\sqrt{Bt}-\frac{\Lambda}{2}+\frac{\Lambda^2}{8\sqrt{Bt}}$ | $Bt=\Lambda^2$ |
| $\delta$ | $x_\delta-\frac{\delta x_\delta}{2x_\delta+\Lambda_0}$ | $\frac{Bt}{\delta}-\frac{Bt\Lambda_0}{\delta^2}$ | $\delta=x_\delta+\Lambda_0$ |
| $D_{ox}$, with $u>0$ | $\frac{P_{ox}q}{u}-\frac{P_{ox}^2q(q+2Ru)}{2u^3}$ | $\frac{q}{R}-\frac{q(q+2uR)}{2P_{ox}R^3}$ | $P_{ox}=u/R$ |

**Derivation.** The first row expands the root $x=(\sqrt{\Lambda^2+4Bt}-\Lambda)/2$ in $Bt$ and in $1/\sqrt{Bt}$. For small $\delta$, differentiating the growth law gives $(2x+\Lambda)\,dx/d\delta=-x$. For large $\delta$, $x=Bt/(\Lambda_0+\delta)+O(\delta^{-3})$. The third row solves

$$x^2+2ux+2P_{ox}Rx=2P_{ox}q$$

order by order in $P_{ox}$ and in $1/P_{ox}$. Varying $S_{ox}$ instead gives the same row with $u\to L/2$ and $R\to d/P_c$.

**Consequences.** Thickness $d$ and permeability $P_c$ act through $d/P_c$ alone. For large $\lambda$ the leading term is $x=P_cpt/(Nd)$, free of $P_{ox}$ and $k$. At long times the deficit $x_0-x$ tends to $\lambda/2=dP_{ox}/P_c$, so the relative loss vanishes while the absolute loss remains.

## Numbers for a model oxynitride

The assumed parameters are $A$ = 150 nm, $B$ = 3 nm²/s, $u$ = 3 nm and $P_{ox}/P_c$ = 100. The reoxidation time is 600 s. Without the nitrogen-rich layer, $x_0$ = 10.8 nm. Three assumed values of $d$ give:

| $d$ (nm) | $\lambda$ (nm) | $f$ | $x$ (nm) | Crossover time $\Lambda^2/B$ (s) |
|---|---|---|---|---|
| 0.5 | 100 | 0.609 | 6.85 | 2.18 × 10⁴ |
| 1 | 200 | 0.438 | 4.99 | 4.22 × 10⁴ |
| 2 | 400 | 0.281 | 3.22 | 1.03 × 10⁵ |

All three crossover times exceed the reoxidation time, so growth is on the linear side. For $d$ = 1 nm, the leading term gives 5.056 nm, the corrected expansion 4.984 nm, and the full law 4.986 nm.

At this reoxidation time the crossover in $d$ lies at 0.834 nm. For $d$ = 1 nm, the crossover in permeability lies at $P_c/P_{ox}$ = 0.0120, with $P_{ox}$ fixed. The crossover in $D_{ox}$, with $S_{ox}$, $k$ and $P_c$ fixed, lies at 0.0171 times its model value.